# Escape of a Vacancy-Interstitial Pair from Recombination in Three Dimensions: a numerical check

```python
"""Escape of a vacancy-interstitial pair from recombination.

Result under test: two defects that diffuse freely in three dimensions,
start a distance r apart and recombine at separation R, escape with
probability 1 - R/r.
Also tested, with D = D_i + D_v the sum of the diffusion constants:
  reach L before R:       p_L = (1 - R/r) / (1 - R/L)
  mean time to reach R or L:
                          T = (R^2 (1-p_L) + L^2 p_L - r^2) / (6 D)
  recombined by time t:   W = (R/r) erfc((r-R)/sqrt(4 D t))
  opposite unit charges, rho = e^2/(eps k T) in Gaussian units:
       p = (exp(-rho/r) - exp(-rho/R)) / (1 - exp(-rho/R))
Lengths are in nm and times in ns unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.special import erfc, erfcinv

# Rough typical values for implanted silicon during an anneal, except
# barrier_eV, which is only illustrative. The escape probability depends
# strongly on it: 0.3 eV would give about 0.98 instead of 0.88.
R = 0.5
r = 2.0
temperature = 900.0          # K
permittivity = 11.7          # relative
jump_length = 0.24
barrier_eV = 0.1
D_i_cm2s = 2e-6
D_v_cm2s = 1e-6
density_cm3 = 1e18           # other defects
to_nm2_per_ns = 1e14 / 1e9
D_i = D_i_cm2s * to_nm2_per_ns
D_v = D_v_cm2s * to_nm2_per_ns
D = D_i + D_v


def escape(start):
    return 1 - R / start


def reach_outer(start, outer):
    return (1 - R / start) / (1 - R / outer)


def exit_time(start, outer):
    p = reach_outer(start, outer)
    return (R**2 * (1 - p) + outer**2 * p - start**2) / (6 * D)


def recombined(start, time):
    return R / start * erfc((start - R) / np.sqrt(4 * D * time))


def escape_charged(start, rho):
    edge = np.exp(-rho / R)
    return (np.exp(-rho / start) - edge) / (1 - edge)


def jump_chain(jump, outer, start, accept=1.0):
    """Walk of jumps of fixed length in random directions.

    From separation s the next separation s' has density s'/(2 s jump)
    between s-jump and s+jump. The separation is divided into bins.
    A jump to below R succeeds with probability 'accept' and ends the
    walk; otherwise the pair stays where it is. A jump beyond 'outer'
    ends the walk too. Returns the probability of ending outside and
    the mean number of jumps.
    """
    half = 20
    width = jump / (half + 0.5)
    count = int(round((outer - R) / width))
    centre = R + (np.arange(-half, count + half) + 0.5) * width
    inner = centre[half:half + count]
    rows = np.arange(count)
    band = np.zeros((2 * half + 1, count))
    to_inside = np.zeros(count)
    to_outside = np.zeros(count)
    for shift in range(-half, half + 1):
        target = centre[half + shift:half + shift + count]
        weight = target / (inner * (2 * half + 1))
        column = rows + shift
        low = column < 0
        high = column >= count
        keep = ~(low | high)
        to_inside[low] += weight[low]
        to_outside[high] += weight[high]
        band[half - shift, column[keep]] = -weight[keep]
    band[half] += 1 - (1 - accept) * to_inside
    sources = np.column_stack([to_outside, np.ones(count)])
    solution = solve_banded((half, half), band, sources)
    p = np.interp(start, inner, inner * solution[:, 0]) / start
    return p, np.interp(start, inner, solution[:, 1])


def escape_from_equation(start, rho):
    """Integrate u'' + (2/s - rho/s^2) u' = 0 outward from u(R) = 0."""
    far = 1e5

    def slope(s, y):
        return [y[1], -(2 / s - rho / s**2) * y[1]]

    run = solve_ivp(slope, (R, far), [0.0, 1.0], t_eval=[start, far],
                    rtol=1e-10, atol=1e-14)
    assert run.success
    return run.y[0, 0] / run.y[0, 1]


# Two defects moved separately. Between two sampled separations a and b
# the chance of an unseen touch of R is exp(-2 (a-R)(b-R)/variance),
# with the variance per component measured from the moves themselves.
rng = np.random.default_rng(12345)
pairs = 40000
dt = 0.05
sample_steps = {100: None, 400: None}
interstitial = np.zeros((3, pairs))
interstitial[0] = r
vacancy = np.zeros((3, pairs))
alive = np.ones(pairs, dtype=bool)
old_vector = interstitial - vacancy
old = np.sqrt((old_vector**2).sum(axis=0))
for step in range(1, max(sample_steps) + 1):
    interstitial += np.sqrt(2 * D_i * dt) * rng.standard_normal((3, pairs))
    vacancy += np.sqrt(2 * D_v * dt) * rng.standard_normal((3, pairs))
    new_vector = interstitial - vacancy
    variance = np.var(new_vector - old_vector)
    new = np.sqrt((new_vector**2).sum(axis=0))
    gap = np.maximum(old - R, 0) * np.maximum(new - R, 0)
    touched = rng.random(pairs) < np.exp(-2 * gap / variance)
    alive &= ~touched
    old_vector, old = new_vector, new
    if step in sample_steps:
        sample_steps[step] = 1 - alive.mean()
simulation = []
for step, fraction in sample_steps.items():
    time = step * dt
    theory = recombined(r, time)
    error = np.sqrt(theory * (1 - theory) / pairs)
    # four standard errors of the sample
    assert abs(fraction - theory) < 4 * error
    simulation.append((time, fraction, theory, error))

# Jump chain with shrinking jumps, finite outer distance. The error is
# proportional to the jump length, so two lengths give the limit.
neighbour = (3 / (4 * np.pi * density_cm3))**(1 / 3) * 1e7
coarse, fine = 0.03, 0.015
p_coarse, n_coarse = jump_chain(coarse, neighbour, r)
p_fine, n_fine = jump_chain(fine, neighbour, r)
p_limit = 2 * p_fine - p_coarse
T_coarse = n_coarse * coarse**2 / (6 * D)
T_fine = n_fine * fine**2 / (6 * D)
T_limit = 2 * T_fine - T_coarse
p_shell = reach_outer(r, neighbour)
T_shell = exit_time(r, neighbour)
assert abs(p_limit - p_shell) < 5e-4
assert abs(T_limit / T_shell - 1) < 5e-3
error_ratio = (p_coarse - p_shell) / (p_fine - p_shell)
assert 1.8 < error_ratio < 2.2

# Same chain with a very distant outer limit: 1 - R/r up to order R/L
far_outer = 100.0
far_limit = (2 * jump_chain(fine, far_outer, r)[0]
             - jump_chain(coarse, far_outer, r)[0])
assert abs(far_limit - escape(r)) < R / far_outer
assert abs(far_limit - escape(r)) < abs(p_limit - escape(r))

# Backward equation, neutral and charged
rho = (const.e**2 / (4 * np.pi * const.epsilon_0 * permittivity
                     * const.k * temperature)) * 1e9
starts = [0.6, 1.0, 2.0, 5.0, 10.0]
for start in starts:
    assert abs(escape_from_equation(start, 0.0) - escape(start)) < 1e-4
    numeric = escape_from_equation(start, rho)
    assert abs(numeric - escape_charged(start, rho)) < 1e-4
assert abs(escape_charged(r, 1e-5) - escape(r)) < 1e-4
p_charged = escape_charged(r, rho)
assert p_charged < escape(r)

# Finite jumps of the example, without and with a recombination barrier
accept = np.exp(-barrier_eV * const.e / (const.k * temperature))
p_jump = jump_chain(jump_length, far_outer, r)[0]
p_barrier = jump_chain(jump_length, far_outer, r, accept)[0]
p_smooth = reach_outer(r, far_outer)
assert p_smooth < p_jump < p_barrier

# Time by which 90 percent of the eventual recombination is done
t90 = ((r - R) / (2 * erfcinv(0.9)))**2 / D
spread = np.sqrt(6 * D * t90)

print("INPUTS (rough values, silicon anneal)")
print(f"recombination radius R = {R:.2f} nm")
print(f"starting distance r = {r:.2f} nm")
print(f"temperature = {temperature:.0f} K")
print(f"relative permittivity = {permittivity:.1f}")
print(f"jump length = {jump_length:.2f} nm")
print(f"interstitial D_i = {D_i_cm2s:.1e} cm2/s")
print(f"vacancy D_v = {D_v_cm2s:.1e} cm2/s")
print(f"sum D = {D_i_cm2s + D_v_cm2s:.1e} cm2/s = {D:.2f} nm2/ns")
print("MAIN RESULT")
for start in starts:
    print(f"escape probability from {start:.1f} nm = {escape(start):.4f}")
print(f"recombination probability from r = {R / r:.4f}")
print(f"time for 90% of eventual recombination = {t90:.0f} ns")
print(f"free rms diffusion distance by then = {spread:.1f} nm")
print("TWO DEFECTS SIMULATED SEPARATELY")
print(f"number of pairs = {pairs}")
for time, fraction, theory, error in simulation:
    print(f"recombined by {time:.0f} ns: simulated {fraction:.4f},"
          f" formula {theory:.4f}, std error {error:.4f}")
print("JUMP CHAIN, JUMP LENGTH TO ZERO")
print(f"jump lengths used = {coarse:.3f} and {fine:.3f} nm")
print(f"outer distance L = {neighbour:.2f} nm")
print(f"reach L before R: chain {p_limit:.4f}, formula {p_shell:.4f}")
print(f"mean exit time: chain {T_limit:.2f} ns, formula {T_shell:.2f} ns")
print(f"error ratio on halving the jump = {error_ratio:.2f}")
print(f"L = {far_outer:.0f} nm: chain {far_limit:.4f},"
      f" formula {p_smooth:.4f}")
print("NEGLECTED EFFECTS, STARTING AT r")
print(f"Coulomb length e^2/(eps k T) = {rho:.3f} nm")
print(f"escape if oppositely charged, unscreened = {p_charged:.4f}")
print(f"density of other defects = {density_cm3:.0e} cm-3")
print(f"typical neighbour distance = {neighbour:.2f} nm")
print(f"reach neighbour distance before R = {p_shell:.4f}")
print(f"next three: reach {far_outer:.0f} nm before recombination")
print(f"  continuous diffusion = {p_smooth:.4f}")
print(f"  jumps of {jump_length:.2f} nm = {p_jump:.4f}")
print(f"  same jumps, {barrier_eV:.1f} eV barrier = {p_barrier:.4f}")
print(f"success chance per attempt over barrier = {accept:.3f}")
print("finished without a failed check")
```

It prints:

```
INPUTS (rough values, silicon anneal)
recombination radius R = 0.50 nm
starting distance r = 2.00 nm
temperature = 900 K
relative permittivity = 11.7
jump length = 0.24 nm
interstitial D_i = 2.0e-06 cm2/s
vacancy D_v = 1.0e-06 cm2/s
sum D = 3.0e-06 cm2/s = 0.30 nm2/ns
MAIN RESULT
escape probability from 0.6 nm = 0.1667
escape probability from 1.0 nm = 0.5000
escape probability from 2.0 nm = 0.7500
escape probability from 5.0 nm = 0.9000
escape probability from 10.0 nm = 0.9500
recombination probability from r = 0.2500
time for 90% of eventual recombination = 237 ns
free rms diffusion distance by then = 20.7 nm
TWO DEFECTS SIMULATED SEPARATELY
number of pairs = 40000
recombined by 5 ns: simulated 0.0954, formula 0.0966, std error 0.0015
recombined by 20 ns: simulated 0.1644, formula 0.1663, std error 0.0019
JUMP CHAIN, JUMP LENGTH TO ZERO
jump lengths used = 0.030 and 0.015 nm
outer distance L = 6.20 nm
reach L before R: chain 0.8157, formula 0.8157
mean exit time: chain 15.26 ns, formula 15.24 ns
error ratio on halving the jump = 2.00
L = 100 nm: chain 0.7538, formula 0.7538
NEGLECTED EFFECTS, STARTING AT r
Coulomb length e^2/(eps k T) = 1.587 nm
escape if oppositely charged, unscreened = 0.4284
density of other defects = 1e+18 cm-3
typical neighbour distance = 6.20 nm
reach neighbour distance before R = 0.8157
next three: reach 100 nm before recombination
  continuous diffusion = 0.7538
  jumps of 0.24 nm = 0.7892
  same jumps, 0.1 eV barrier = 0.8794
success chance per attempt over barrier = 0.275
finished without a failed check
```
